# Sampling error and bias in stochastic $G_0W_0$ with real-time Hartree screening: test program

```python
"""Stochastic G0W0 on a 12-point 1D grid (Hartree atomic units).
Tests: random-sign identity; real-time Hartree W vs Casida RPA; time ordering;
Sigma vs pole formula; exact mean/variance by propagating all sign vectors;
N^(-1/2) law; xi compression; 1/N_eta bias of random occupied orbitals."""
import numpy as np
from scipy.special import wofz, erfc
from scipy.optimize import brentq
from scipy.integrate import quad
rng = np.random.default_rng(7)
Ng, h, V0, nocc, gam, T, dt, lam = 12, 1.2, 0.8, 3, 0.1, 60.0, 0.15, 1e-6
x = h*(np.arange(Ng)-5.5)
H0 = np.diag(1/h**2-V0*np.cos(2*np.pi*x/(4*h))) - 0.5/h**2*(np.eye(Ng, k=1)+np.eye(Ng, k=-1))
eps, C = np.linalg.eigh(H0)
psi = C/np.sqrt(h)
V = 1/np.sqrt((x[:, None]-x[None, :])**2+1)
phi, w0 = psi[:, nocc-1], eps[nocc-1]
occ = np.arange(Ng) < nocc
# ---- reference: Casida RPA and pole formula
pairs = [(i, a) for i in range(nocc) for a in range(nocc, Ng)]
rho = np.array([psi[:, i]*psi[:, a] for i, a in pairs]).T
D = np.array([eps[a]-eps[i] for i, a in pairs]); sD = np.sqrt(D)
Om2, Zc = np.linalg.eigh(np.diag(D**2)+4*sD[:, None]*(h*h*rho.T@V@rho)*sD[None, :])
Om = np.sqrt(Om2)
ws = h*V@(np.sqrt(2)*rho@(sD[:, None]*Zc/np.sqrt(Om)))
amp = h*(psi*phi[:, None]).T@ws
Ifun = lambda z: np.sqrt(np.pi/2)/gam*wofz(z/(np.sqrt(2)*gam))
def kern(w):
    return np.where(occ[:, None], 1j*np.conj(Ifun(w-eps[:, None]+Om)), -1j*Ifun(w-eps[:, None]-Om))
sig_ref = lambda w: np.sum(amp**2*kern(w))
assert abs(quad(lambda t: np.sin(0.7*t)*np.exp(-gam**2*t*t/2), 0, 90, limit=400)[0]-Ifun(0.7).imag) < 1e-8
sig_sharp = np.sum(amp**2/np.where(occ[:, None], w0-eps[:, None]+Om, w0-eps[:, None]-Om))
assert Om[0]/gam > 5
# ---- the algorithm
def tdh(zeta, orbs, wts, step):
    """u^R[t,m,s,x] from kicked time-dependent Hartree; orbs (M,n,Ng), weights (M,n)."""
    nt = round(T/step); U = (C*np.exp(-1j*eps*step))@C.T
    p = orbs[:, None]*np.exp(-1j*lam*h*(zeta*phi)@V)[None, :, None, :]
    p0 = orbs[:, None].astype(complex); w = 2*wts[:, None, :, None]
    u = np.zeros((nt+1, p.shape[0], p.shape[1], Ng))
    for k in range(1, nt+1):
        p = (p.reshape(-1, Ng)@U).reshape(p.shape)
        p0 = (p0.reshape(-1, Ng)@U).reshape(p0.shape)
        dv = h*(((p.real**2+p.imag**2)*w).sum(2)-((p0.real**2+p0.imag**2)*w).sum(2))@V
        u[k] = dv/lam
        p *= np.exp(-1j*step*dv)[:, :, None, :]
    return u
def order_time(u, step):
    """window, odd extension, keep the exp(-i Omega t) part"""
    nt = u.shape[0]-1; t = step*np.arange(nt+1)
    a = u*np.exp(-gam**2*t**2/2).reshape((-1,)+(1,)*(u.ndim-1))
    f = np.fft.fft(np.concatenate([a[:nt], 0*a[:1], -a[nt-1:0:-1]]), axis=0)
    f[np.fft.fftfreq(2*nt) >= 0] = 0
    return np.fft.ifft(f, axis=0)[:nt+1]
def zeta_t(zeta, step):
    t = step*np.arange(round(T/step)+1); c = (zeta@C)[None]
    ph = np.exp(-1j*np.outer(t, eps))[:, None, :]
    return (c*ph*(~occ))@C.T, -(c*ph.conj()*occ)@C.T   # at +t and at -t
def phases(w, step):
    nt = round(T/step); wt = np.full(nt+1, step); wt[[0, -1]] /= 2
    return wt*np.exp(1j*w*step*np.arange(nt+1))
def to_omega(sp, sm, w, step):
    e = phases(w, step); return e@sp+e.conj()@sm
det = (psi[:, :nocc].T[None], np.ones((1, nocc)))
def sigma_t(zeta, step):
    uT = order_time(tdh(zeta, *det, step)[:, 0], step); zp, zm = zeta_t(zeta, step)
    return h*(zp*uT)@phi, h*(zm*uT)@phi
print(f"inputs: Ng={Ng} h={h} bohr V0={V0} Ha nocc={nocc} gamma={gam} Ha T={T} dt={dt} au lambda={lam}")
print("eps_1..4 (Ha):", np.round(eps[:4], 5), f" gap={eps[3]-eps[2]:.5f} Ha")
print(f"Omega_min={Om[0]:.5f} Omega_max={Om[-1]:.5f} Ha; leakage={erfc(Om[0]/gam/2**.5)/2:.1e}; g(T)={np.exp(-gam**2*T*T/2):.1e}")
print(f"Sigma(eps_H): no window {sig_sharp:.6f} Ha; windowed Re {sig_ref(w0).real:.6f} Im {sig_ref(w0).imag:.1e} Ha")
# ---- 1. identity
signs = 1.0-2*((np.arange(2**Ng)[:, None] >> np.arange(Ng)) & 1)
assert np.abs(signs.T@signs/2**Ng-np.eye(Ng)).max() < 1e-14
sm_ = rng.choice([-1., 1.], (400, 50, Ng))
fro = np.mean(((np.einsum('rnx,rny->rxy', sm_, sm_)/50-np.eye(Ng))**2).sum((1, 2)))
assert abs(fro/(Ng*(Ng-1)/50)-1) < 0.05
print(f"identity N=50: mean ||I-1||_F^2 = {fro:.4f}, formula {Ng*(Ng-1)/50:.4f}")
# ---- 2. TDH vs Casida, time ordering, Sigma
basis = np.eye(Ng)/np.sqrt(h); proj = h*(basis*phi)@ws; err, sb = [], []
for st in (dt, dt/2):
    t = st*np.arange(round(T/st)+1); g = np.exp(-gam**2*t**2/2)[:, None, None]
    uex = -2*np.einsum('ts,ys,xs->tyx', np.sin(np.outer(t, Om)), proj, ws)
    err.append(np.abs((tdh(basis, *det, st)[:, 0]-uex)*g).max())
    uTex = -1j*np.einsum('ts,ys,xs->tyx', np.exp(-1j*np.outer(t, Om)), proj, ws)*g
    eord = np.abs(order_time(uex, st)-uTex).max(); assert eord < 1e-7
    sb.append(to_omega(*sigma_t(basis, st), w0, st).sum())
assert err[0] < 2e-3 and 3.6 < err[0]/err[1] < 4.4
rich = (4*sb[1]-sb[0])/3
assert abs(rich-sig_ref(w0)) < 2e-6 and abs(sb[0]-sig_ref(w0)) < 1e-3
print(f"TDH vs Casida max err (Ha per au time): dt {err[0]:.2e}, dt/2 {err[1]:.2e}, ratio {err[0]/err[1]:.3f}; ordering err {eord:.1e}")
print(f"Re Sigma basis sum (Ha): dt {sb[0].real:.6f}, dt/2 {sb[1].real:.6f}, Richardson {rich.real:.6f}")
# ---- 3. all sign vectors (overall sign fixed), really propagated
half = signs[signs[:, 0] > 0]
parts = [sigma_t(half[k:k+256]/np.sqrt(h), dt) for k in range(0, len(half), 256)]
SP = np.hstack([q[0] for q in parts]); SM = np.hstack([q[1] for q in parts])
table = to_omega(SP, SM, w0, dt).real
def Smat(w):
    A = h*psi@(amp*kern(w)).real@(ws*phi[:, None]).T; return (A+A.T)/2
sform = lambda w: np.sqrt(2*((Smat(w)**2).sum()-(np.diag(Smat(w))**2).sum()))
qf = np.einsum('kx,xy,ky->k', half, Smat(w0), half)
assert abs(table.mean()-sb[0].real) < 1e-6 and abs(qf.std()-sform(w0)) < 1e-12
assert np.abs(table-qf).max() < 0.02*np.abs(qf).max() and abs(table.std()/sform(w0)-1) < 0.02
print(f"enumeration: mean {table.mean():.6f} Ha, s {table.std():.6f} Ha, formula s {sform(w0):.6f} Ha")
print(f"single-sample range (Ha): {table.min():.5f} .. {table.max():.5f}; Gaussian s would be {np.sqrt(2*(Smat(w0)**2).sum()):.6f}")
# ---- 4. inverse-root law
Ns = np.array([4, 16, 64, 256, 1024]); rms = []
for N in Ns:
    rms.append(np.sqrt(np.mean((table[rng.integers(0, len(half), (2000, N))].mean(1)-table.mean())**2)))
    assert abs(rms[-1]*np.sqrt(N)/table.std()-1) < 0.07
    print(f"N={N:5d}: rms error {rms[-1]:.6f} Ha, s/sqrt(N) {table.std()/np.sqrt(N):.6f} Ha")
slope = np.polyfit(np.log(Ns), np.log(rms), 1)[0]; assert abs(slope+0.5) < 0.03
print(f"log-log slope {slope:.4f}")
# ---- 5. worked run, N=400
idx = rng.integers(0, len(half), 400); mp, mm = SP[:, idx].mean(1), SM[:, idx].mean(1)
se = table[idx].std(ddof=1)/20; assert abs(table[idx].mean()-table.mean()) < 4*se
print("first 3 samples Re sigma(eps_H) (Ha):", np.round(table[idx[:3]], 5))
print(f"N=400: Re Sigma(eps_H) = {table[idx].mean():.5f} +- {se:.5f} Ha")
qp_ref = brentq(lambda w: w-w0-sig_ref(w).real, w0-0.2, w0+0.4)
qp = brentq(lambda w: w-w0-to_omega(mp, mm, w, dt).real, w0-0.2, w0+0.4)
Z = 1/(1-(sig_ref(qp_ref+1e-4)-sig_ref(qp_ref-1e-4)).real/2e-4); sq = sform(qp_ref)
assert abs(qp-qp_ref) < 4*Z*sq/20+1e-3
print(f"QP: reference {qp_ref:.5f} Ha, Z={Z:.4f}, s(QP)={sq:.5f} Ha, N=400: {qp:.5f} +- {Z*sq/20:.5f} Ha")
print(f"samples for 1 mHa QP error: {(Z*sq/1e-3)**2:.0f}")
# ---- 6. xi compression for one zeta
z1 = half[idx[:1]]/np.sqrt(h); xi = half/np.sqrt(h); zp, zm = zeta_t(z1, dt)
cT = order_time(h*tdh(z1, *det, dt)[:, 0, 0]@xi.T, dt)
vx = to_omega(h*(zp[:, 0]*phi)@xi.T*cT, h*(zm[:, 0]*phi)@xi.T*cT, w0, dt).real
assert abs(vx.mean()-table[idx[0]]) < 1e-7
print(f"xi compression: mean {vx.mean():.6f} vs {table[idx[0]]:.6f} Ha, spread per xi {vx.std():.5f} Ha")
# ---- 7. random occupied orbitals; zeta summed exactly, coarser step
st = 0.25; zp, zm = zeta_t(basis, st); e = phases(w0, st)[:, None, None]
a = h*phi*(e*zp+e.conj()*zm)
wgt = (order_time(np.eye(len(a)), st).T@a.reshape(len(a), -1)).real.reshape(a.shape)
def F(gm):
    out = []
    for k in range(0, len(gm), 100):
        p, Q_ = np.linalg.eigh(gm[k:k+100])
        u = tdh(basis, np.einsum('mik,xi->mkx', Q_, psi[:, :nocc]), p, st)
        out.append(np.einsum('tsx,tmsx->m', wgt, u))
    return np.concatenate(out)
I3 = np.eye(nocc); B = []
for i in range(nocc):
    for j in range(i, nocc):
        E = np.zeros((nocc, nocc)); E[i, j] = E[j, i] = 1 if i == j else 2**-.5; B.append(E)
B = np.array(B); nb = len(B); vec = lambda d: np.einsum('kij,mij->mk', B, d)
call = half@C[:, :nocc]; dv1 = vec(np.einsum('mi,mj->mij', call, call)-I3)
assert np.abs(dv1.mean(0)).max() < 1e-13
Cov = dv1.T@dv1/len(dv1); fd = 0.05
kl = [(k, l) for k in range(nb) for l in range(k+1, nb)]
dirs = np.array(list(B)+[B[k]+B[l] for k, l in kl])
vals = F(np.concatenate([I3[None], I3+fd*dirs, I3-fd*dirs])); F0 = vals[0]; nd = len(dirs)
assert abs(F0-sig_ref(w0).real) < 2e-3
d2 = (vals[1:nd+1]+vals[nd+1:]-2*F0)/fd**2; grad = ((vals[1:nd+1]-vals[nd+1:])/(2*fd))[:nb]
Hs = np.diag(d2[:nb])
for m, (k, l) in enumerate(kl):
    Hs[k, l] = Hs[l, k] = (d2[nb+m]-d2[k]-d2[l])/2
b = 0.5*np.sum(Hs*Cov); assert abs(b) > 1e-5
c8 = rng.choice([-1., 1.], (8, Ng))@C[:, :nocc]   # 8 explicit eta orbitals vs density-matrix form
F8 = np.einsum('tsx,tsx->', wgt, tdh(basis, (c8@psi[:, :nocc].T)[None], np.full((1, 8), 1/8), st)[:, 0])
assert abs(F8-F((c8.T@c8/8)[None])[0]) < 1e-7
print(f"eta test dt={st}: F0={F0:.6f} Ha, b={b:.6f} Ha, linear-order noise per eta={np.sqrt(grad@Cov@grad):.6f} Ha")
print(f"one draw N_eta=8: Re Sigma={F8:.6f} Ha; leading-order bias b/8={b/8:.6f} Ha")
rel = []
for Ne in (32, 128):
    c = rng.choice([-1., 1.], (200, Ne, Ng))@C[:, :nocc]
    gm = np.einsum('mni,mnj->mij', c, c)/Ne; dl = vec(gm-I3)
    R = F(gm)-F0-dl@grad            # linear term has zero mean: control variate
    Q = 0.5*np.einsum('mk,kl,ml->m', dl, Hs, dl); sr = Ne*R.std(ddof=1)/np.sqrt(200)
    rel.append(np.sqrt(np.mean((R-Q)**2)/np.mean(Q**2)))
    assert abs(Ne*R.mean()-b) < 4*sr+10*abs(b)/Ne   # second term: next order in 1/N_eta
    print(f"N_eta={Ne}: N_eta*bias={Ne*R.mean():.6f} +- {sr:.6f} Ha; beyond-quadratic fraction {rel[-1]:.3f}")
assert rel[1] < 0.35 and rel[1] < rel[0]
print("ALL CHECKS PASSED")
```

It prints:

```
inputs: Ng=12 h=1.2 bohr V0=0.8 Ha nocc=3 gamma=0.1 Ha T=60.0 dt=0.15 au lambda=1e-06
eps_1..4 (Ha): [-0.31096 -0.2981  -0.28652  0.3006 ]  gap=0.58712 Ha
Omega_min=0.60522 Omega_max=2.02031 Ha; leakage=7.1e-10; g(T)=1.5e-08
Sigma(eps_H): no window -0.017914 Ha; windowed Re -0.017922 Im 2.4e-11 Ha
identity N=50: mean ||I-1||_F^2 = 2.6301, formula 2.6400
TDH vs Casida max err (Ha per au time): dt 6.84e-05, dt/2 1.71e-05, ratio 4.008; ordering err 4.8e-10
Re Sigma basis sum (Ha): dt -0.017843, dt/2 -0.017902, Richardson -0.017922
enumeration: mean -0.017843 Ha, s 0.022713 Ha, formula s 0.022783 Ha
single-sample range (Ha): -0.08184 .. 0.03122; Gaussian s would be 0.024834
N=    4: rms error 0.011459 Ha, s/sqrt(N) 0.011356 Ha
N=   16: rms error 0.005478 Ha, s/sqrt(N) 0.005678 Ha
N=   64: rms error 0.002892 Ha, s/sqrt(N) 0.002839 Ha
N=  256: rms error 0.001417 Ha, s/sqrt(N) 0.001420 Ha
N= 1024: rms error 0.000693 Ha, s/sqrt(N) 0.000710 Ha
log-log slope -0.5022
first 3 samples Re sigma(eps_H) (Ha): [ 0.00135 -0.02237 -0.02054]
N=400: Re Sigma(eps_H) = -0.01903 +- 0.00115 Ha
QP: reference -0.30397 Ha, Z=0.9738, s(QP)=0.02272 Ha, N=400: -0.30504 +- 0.00111 Ha
samples for 1 mHa QP error: 490
xi compression: mean 0.001348 vs 0.001348 Ha, spread per xi 0.05197 Ha
eta test dt=0.25: F0=-0.017702 Ha, b=-0.549421 Ha, linear-order noise per eta=0.370579 Ha
one draw N_eta=8: Re Sigma=-0.017054 Ha; leading-order bias b/8=-0.068678 Ha
N_eta=32: N_eta*bias=-0.601679 +- 0.046122 Ha; beyond-quadratic fraction 0.267
N_eta=128: N_eta*bias=-0.601534 +- 0.045465 Ha; beyond-quadratic fraction 0.131
ALL CHECKS PASSED
```
